# Electron counting for hydrogen and pseudo-hydrogen termination

## Statement

Let a tetrahedral crystal consist of atoms A and B with $N_A$ and $N_B$ valence electrons, where $N_A+N_B=8$. Every atom has four bonds, and every bond of the crystal joins an A to a B. In a group IV crystal such as silicon or diamond, A and B are the same element and $N_A=N_B=4$.

A cluster is cut from this crystal, and each cut bond is closed by a terminator, a one-bond atom with nuclear charge $q$ (in units of the elementary charge $e$) and $q$ electrons. "Closed-shell" means here that each bond orbital holds two electrons and no other valence orbital is occupied.

**Result.** The terminator of an atom with $N$ valence electrons has

$$q = 2-\frac{N}{4}.$$

With these terminators every such cluster is neutral and closed-shell. Either of two demands fixes the values: that one set of terminators serves clusters of every shape (route 1), or that a polar slab has no mean electric field inside (route 2).

| Crystal | $N_A,\ N_B$ | $q_A$ | $q_B$ |
|---|---|---|---|
| IV | 4, 4 | 1 | 1 |
| III–V | 3, 5 | 5/4 | 3/4 |
| II–VI | 2, 6 | 3/2 | 1/2 |

For $q=1$ the terminator is hydrogen; for fractional $q$ it is a pseudo-hydrogen, a model atom.

## Example: the cluster Si₃₅H₃₆

Take all atoms of the crystal within one cubic lattice constant $a$ of a central atom A. Positions are given in units of $a/4$, up to order and signs.

| Position | Species | Atoms | Cut bonds per atom |
|---|---|---|---|
| (0, 0, 0) | A | 1 | 0 |
| (1, 1, 1) | B | 4 | 0 |
| (2, 2, 0) | A | 12 | 1 |
| (3, 1, 1) | B | 12 | 1 |
| (4, 0, 0) | A | 6 | 2 |

There are 19 A atoms and 16 B atoms, with 24 cut bonds on A and 12 on B. The 35 atoms have four bond ends each. Subtracting the 36 cut ends and halving the rest gives 52 internal bonds, so the terminated cluster has 88 bonds.

- **Silicon or diamond.** With $q=1$ the cluster is $\mathrm{Si_{35}H_{36}}$ or $\mathrm{C_{35}H_{36}}$. It has 176 valence electrons, two for each bond.
- **III–V model, group III atom at the centre.** Terminators with $q_A=5/4$ and $q_B=3/4$ again give 176 electrons. Ordinary hydrogen on all sites would give 173. This number is odd, so the neutral cluster could not be closed-shell.

## Route 1: counting bond by bond

Let the cluster have $b$ internal bonds and $s$ terminated bonds. A closed shell then holds $2(b+s)$ electrons.

**The values suffice.** Divide the $N$ valence electrons of each atom into four equal shares and enter one share under each of its bonds. This is bookkeeping and makes no claim about where the charge sits. An internal bond receives

$$\frac{N_A}{4}+\frac{N_B}{4}=2 ,$$

and a terminated bond receives

$$\frac{N}{4}+q=\frac{N}{4}+2-\frac{N}{4}=2 .$$

Each valence electron has been entered once, so the neutral atoms together supply $2(b+s)$ electrons. This is the number that the closed shell holds, and the cluster is neutral.

**The values are necessary if one set is to serve every shape.** The smallest cluster is a single atom with four terminators. It has four bonds and needs eight electrons:

$$N+4q=8 \quad\Longrightarrow\quad q=2-\frac{N}{4}.$$

Applied to A and to B, this fixes both terminators. $\square$

**What one cluster alone demands.** Let it contain $n_A$ and $n_B$ atoms, so that $s_A=4n_A-b$ and $s_B=4n_B-b$ bonds are cut on the two species. Neutrality with a closed shell is the single equation

$$N_An_A+N_Bn_B+q_As_A+q_Bs_B=2(b+s_A+s_B).$$

For two joined atoms with three terminators each, it reads $8+3q_A+3q_B=14$, or $q_A+q_B=2$. Ordinary hydrogen on both sides satisfies this too. The separate values therefore follow from the demand on all shapes, not from the closed shell of one cluster.

## Route 2: no mean field in a polar slab

**Geometry.** Consider a slab with (111) faces, bond length $d$ and area $S$ per surface cell. Along the normal, planes of A and B alternate. An A plane is joined to the next B plane by three inclined bonds per cell, which span a height $d/3$. That B plane is joined to the next A plane by one upright bond, which spans $d$. One period is thus $4d/3$ high. At the left face each A atom has one upright bond to a terminator $q_A$; at the right face each B atom has one to a terminator $q_B$.

**Charges.** The cores carry $+N_A$ and $+N_B$, and each bond carries $-2$. In a field-free interior the charge has the tetrahedral symmetry of the crystal, so the centroid of each pair lies on its bond, at the same distance $\beta d$ from the A atom for all four bonds. For the potential drop over an interior period, a pair may be replaced by a charge at its centroid: the difference between the two distributions has neither charge nor dipole moment, and so it produces no potential step.

**Field.** With no field outside the slab, Gauss's law gives the planar-averaged field $E=eQ/(\varepsilon_0S)$, where $Q$ is the charge number per cell to the left. Starting at an A plane:

| Interval ending at | $Q$ | Length$/d$ |
|---|---|---|
| centroids of three inclined bonds | $q_A-2+N_A$ | $\beta/3$ |
| B plane | $q_A-8+N_A$ | $(1-\beta)/3$ |
| centroid of upright bond | $q_A$ | $1-\beta$ |
| next A plane | $q_A-2$ | $\beta$ |

The third row uses $N_A+N_B=8$. Multiplying and adding, the terms in $\beta$ sum to $\beta\left(-\tfrac23+\tfrac83-2\right)=0$, and the potential drop over one period is

$$\Delta V=\frac{e\,d}{3\varepsilon_0S}\,\left(4q_A+N_A-8\right).$$

A vanishing mean field requires $\Delta V=0$, hence $q_A=2-N_A/4$, wherever the bond charge is centred.

**The other face.** A slab of $m$ periods has $8m$ core charges and $4m+1$ bonds per cell. Its neutrality requires

$$q_A+q_B+8m-2(4m+1)=0,$$

so $q_B=2-q_A=N_A/4=2-N_B/4$.

**From the slab to clusters.** The conditions found are $4q+N-8=0$ for each species and $q_A+q_B=2$. The first says that a single atom with four terminators and four electron pairs is neutral. Now join an A to a B by removing one terminator from each and replacing their two terminated bonds by one internal bond. This removes nuclear charge $q_A+q_B=2$ and $4-2=2$ electrons, so neutrality and the closed shell both persist. A cluster with $b$ internal bonds results from its separately terminated atoms by $b$ such steps, including those that close rings. Every cluster is therefore neutral and closed-shell. $\square$

**Size of the field for a wrong terminator.** Take a III–V model with an assumed bond length of 0.25 nm and ordinary hydrogen on both faces. The slab is neutral, but $4q_A+N_A-8=-1$. With $S=4d^2/\sqrt3$ and the bulk arrangement of charge held fixed, the potential rises by 10.4 V per period from the A face inwards.

## What each route assumes

**Both routes** assume fourfold coordination, bonds between A and B with $N_A+N_B=8$, terminators with one bond each, and two electrons in every bond orbital with all other valence orbitals empty. That this filling is the ground state is a premise of both, not a result.

**Route 1** adds the demand that one terminator per species serve all clusters, down to a single atom. It uses no bond lengths, angles or electrostatics, so it also holds for distorted clusters that keep their bonds.

**Route 2** adds the tetrahedral geometry and charge symmetry of the interior, Gauss's law, the absence of a field outside the slab and the demand of zero mean field within it. It also assumes that a terminator found for the slab is used unchanged on clusters. It does not divide an atom's electrons among its bonds: the factor 1/4 arises from the heights $d/3$ and $d$, which make the period four times the height of an inclined bond.